# Best Displacement for a Central-Difference Force Constant with Noisy Forces: verification in Python

```python
"""
Result under test: a force constant k is estimated by the central difference
    K(h) = -(F(h) - F(-h)) / (2 h)
from forces that each carry an error of at most e. With b the fourth derivative
of the energy, the error bound e/h + |b| h^2/6 is smallest at
    h_best = (3 e / |b|)^(1/3),   where it equals 3 e / (2 h_best).
Symbols: u = displacement of H along the bond of BH (B fixed), slope = dE/du = -F,
k, a, b, c = second, third, fourth and sixth derivatives of E at the minimum.
Hartree atomic units unless a label says otherwise.
"""
import itertools
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial, Chebyshev
from scipy import constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, cc

BOHR_IN_ANGSTROM = constants.physical_constants["Bohr radius"][0] * 1e10
HARTREE_IN_EV = constants.physical_constants["Hartree energy in eV"][0]
HARTREE_IN_CM = constants.physical_constants[
    "hartree-inverse meter relationship"][0] / 100
AMU_IN_ME = constants.atomic_mass / constants.electron_mass
FC_UNIT = HARTREE_IN_EV / BOHR_IN_ANGSTROM**2


def run_hf(distance, basis="cc-pvdz"):
    mol = gto.M(atom=[["B", (0, 0, 0)], ["H", (0, 0, float(distance))]],
                basis=basis, unit="Bohr", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-7
    mf.kernel()
    assert mf.converged
    return mf


def energy_and_slope(distance):
    mf = run_hf(distance)
    return mf.e_tot, mf.nuc_grad_method().kernel()[1, 2]


def ccsd_energy(distance):
    solver = cc.CCSD(run_hf(distance), frozen=1)
    solver.conv_tol = 1e-9
    solver.conv_tol_normt = 1e-7
    solver.max_cycle = 100
    solver.kernel()
    assert solver.converged
    return solver.e_tot


def curvature_at_minimum(distances, energies):
    curve = Polynomial.fit(distances, energies, 6)
    r_min = brentq(curve.deriv(), distances[0], distances[-1])
    return curve.deriv(2)(r_min)


def worst_error(slope, k_true, h, e):
    """Largest error of K(h) over all sign choices of the two force errors."""
    return max(abs((slope(h) + s1 * e - slope(-h) - s2 * e) / (2 * h) - k_true)
               for s1, s2 in itertools.product((-1, 1), repeat=2))


def best_step(error_function):
    return minimize_scalar(error_function, bounds=(1e-3, 0.45),
                           method="bounded", options={"xatol": 1e-8}).x


def bound(h, e, b):
    return e / h + abs(b) * h**2 / 6


# Reference derivatives from unrounded analytic forces
r_e = brentq(lambda r: energy_and_slope(r)[1], 2.1, 2.6, xtol=1e-7)
u_grid = np.linspace(-0.5, 0.5, 11)
data = np.array([energy_and_slope(r_e + u) for u in u_grid])
energies, slopes = data[:, 0], data[:, 1]
slope = Polynomial.fit(u_grid, slopes, 9)
fit_residual = np.max(np.abs(slope(u_grid) - slopes))
k, a, b, c = (slope.deriv(n)(0.0) for n in (1, 2, 3, 5))
assert fit_residual < 1e-6

# Independent check of k and b from energies alone
b_energy = np.dot([1, -4, 6, -4, 1], energies[3:8]) / 0.1**4
k_energy = curvature_at_minimum(r_e + u_grid[2:9], energies[2:9])
assert abs(b_energy / b - 1) < 0.03      # truncation of the fourth difference
assert abs(k_energy / k - 1) < 1e-3

# Best step by brute force over noise signs, at three noise levels
e = 0.5e-4                               # forces rounded to four decimals
h_best = (3 * e / abs(b)) ** (1 / 3)
level_rows = []
for noise in (e / 10, e, 100 * e):
    h_formula = (3 * noise / abs(b)) ** (1 / 3)
    h_search = best_step(lambda h: worst_error(slope, k, h, noise))
    assert abs(h_search / h_formula - 1) < 0.03   # sextic term shifts large steps
    lowest = worst_error(slope, k, h_search, noise)
    assert abs(lowest / (1.5 * noise / h_formula) - 1) < 0.03
    level_rows.append((noise, h_formula, h_search))
lowest_bound = bound(h_best, e, b)

# Negative fourth derivative: E = 1 - cos(u) has k = 1 and b = -1
h_cos = best_step(lambda h: worst_error(np.sin, 1.0, h, 1e-5))
assert abs(h_cos / (3e-5) ** (1 / 3) - 1) < 0.01

# Cost of a wrong step, from the computed curve
cost = {}
for factor in (0.25, 0.5, 2.0, 4.0):
    cost[factor] = (worst_error(slope, k, factor * h_best, e)
                    / worst_error(slope, k, h_best, e))
    assert abs(cost[factor] / ((2 / factor + factor**2) / 3) - 1) < 0.03
assert cost[0.5] < cost[2.0] and cost[0.25] < cost[4.0]

# Independent random noise of standard deviation e
rng = np.random.default_rng(7)
noise_pairs = rng.normal(0.0, e, size=(2, 200000))


def rms_error(h):
    estimates = (slope(h) - slope(-h) + noise_pairs[0] - noise_pairs[1]) / (2 * h)
    return np.sqrt(np.mean((estimates - k) ** 2))


h_random = best_step(rms_error)
rms_lowest = rms_error(h_random)
assert abs(h_random / h_best - 1) < 0.03          # sampling error
assert abs(rms_lowest / (abs(b) * h_best**2 / np.sqrt(12)) - 1) < 0.03

# Fresh calculations with really rounded forces
scan_rows = []
for factor in (0.25, 0.5, 1.0, 2.0, 4.0):
    h = factor * h_best
    plus, minus = (-round(energy_and_slope(r_e + s * h)[1], 4) for s in (1, -1))
    estimate = -(plus - minus) / (2 * h)
    limit = bound(h, e, b)
    assert abs(estimate - k) <= limit + abs(c) * h**4 / 120 + 2e-6
    scan_rows.append((h, estimate, estimate - k, limit))

# Fourth derivative recovered from rounded forces at steps 0.2 and 0.4
rounded = np.round(slopes, 4)
K_small = (rounded[7] - rounded[3]) / 0.4
K_large = (rounded[9] - rounded[1]) / 0.8
b_practical = 2 * (K_large - K_small) / 0.2**2
h_practical = (3 * e / abs(b_practical)) ** (1 / 3)
assert abs(h_practical / h_best - 1) < 0.05

# General smooth curve: largest fourth derivative within the step
inside = np.linspace(-h_best, h_best, 201)
b_max = np.max(np.abs(slope.deriv(3)(inside)))
assert worst_error(slope, k, h_best, e) <= bound(h_best, e, b_max)
sextic_error = c * h_best**4 / 120

# Off-diagonal force constant: displace y, read the force along x
x, y, step = sp.symbols("x y step")
surface = sum(sp.Symbol(f"q{i}{j}") * x**i * y**j
              for i in range(5) for j in range(5 - i))
slope_x = sp.diff(surface, x).subs(x, 0)
mixed_error = ((slope_x.subs(y, step) - slope_x.subs(y, -step)) / (2 * step)
               - sp.diff(surface, x, y).subs({x: 0, y: 0}))
mixed_fourth = sp.diff(surface, x, y, y, y).subs({x: 0, y: 0})
assert sp.simplify(mixed_error - step**2 * mixed_fourth / 6) == 0

# Harmonic frequency, and the fundamental on the same Hartree-Fock curve
m_B, m_H = run_hf(r_e).mol.atom_mass_list(isotope_avg=True)
mu = m_B * m_H / (m_B + m_H) * AMU_IN_ME
omega = np.sqrt(k / mu)
r_lo, r_hi = 1.3, 3.7
nodes = (r_lo + r_hi) / 2 + (r_hi - r_lo) / 2 * np.cos(
    np.pi * (np.arange(14) + 0.5) / 14)
wide_curve = Chebyshev.fit(nodes, [run_hf(r).e_tot for r in nodes], 13,
                           domain=[r_lo, r_hi])


def first_gap(potential):
    r = np.linspace(r_lo, r_hi, 1201)[1:-1]
    dr = r[1] - r[0]
    levels = eigh_tridiagonal(1 / (mu * dr**2) + potential(r),
                              np.full(len(r) - 1, -0.5 / (mu * dr**2)),
                              eigvals_only=True, select="i", select_range=(0, 1))
    return levels[1] - levels[0]


assert abs(first_gap(lambda r: 0.5 * k * (r - r_e) ** 2) / omega - 1) < 1e-3
fundamental = first_gap(lambda r: wide_curve(r) - energies[5])
assert fundamental < omega

# Change of k from cc-pVDZ to cc-pVTZ (not the basis-set limit), and from RHF
# to CCSD in cc-pVDZ, each at its own minimum
r_points = 2.34 + 0.1 * np.arange(-3, 4)
k_tz = curvature_at_minimum(
    r_points, [run_hf(r, "cc-pvtz").e_tot for r in r_points])
k_cc = curvature_at_minimum(r_points, [ccsd_energy(r) for r in r_points])

h_round = 0.01 / BOHR_IN_ANGSTROM
print("BH, RHF/cc-pVDZ; atomic units (au) unless stated")
print(f"bond length at minimum: {r_e:.4f} bohr")
print(f"k, second derivative: {k:.6f} hartree/bohr^2 = {k*FC_UNIT:.3f} eV/A^2")
print(f"a, third derivative: {a:.4f} hartree/bohr^3")
print(f"b, fourth derivative: {b:.4f} hartree/bohr^4")
print(f"b from energy differences: {b_energy:.4f} hartree/bohr^4")
print(f"c, sixth derivative: {c:.2f} hartree/bohr^6")
print(f"largest residual of force fit: {fit_residual:.1e} hartree/bohr")
print(f"force noise bound e: {e:.1e} hartree/bohr")
print(f"best step: {h_best:.5f} bohr = {h_best*BOHR_IN_ANGSTROM:.5f} A")
print(f"lowest bound: {lowest_bound:.3e} hartree/bohr^2"
      f" = {lowest_bound*FC_UNIT:.4f} eV/A^2")
print(f"  noise part: {e/h_best:.3e} hartree/bohr^2")
print(f"  truncation part: {abs(b)*h_best**2/6:.3e} hartree/bohr^2")
print(f"lowest bound relative to k: {100*lowest_bound/k:.3f} percent")
print("noise (au), best step by formula and by search (bohr):")
for noise, h_formula, h_search in level_rows:
    print(f"  {noise:.1e}  {h_formula:.5f}  {h_search:.5f}")
print("rounded forces: step (bohr), K, K-k, bound (hartree/bohr^2):")
for h, estimate, error, limit in scan_rows:
    print(f"  {h:.5f}  {estimate:.6f}  {error:+.2e}  {limit:.2e}")
print("step/best step, worst error/lowest worst error:")
for factor, ratio in cost.items():
    print(f"  {factor:.2f}  {ratio:.3f}")
print(f"bound at step 0.01 A ({h_round:.5f} bohr): "
      f"{bound(h_round, e, b):.3e} hartree/bohr^2")
print(f"random noise, s = e: best step by sampling {h_random:.5f} bohr")
print(f"random noise: lowest rms error {rms_lowest:.3e} hartree/bohr^2")
print(f"cosine test, e=1e-5, b=-1: search {h_cos:.5f},"
      f" formula {(3e-5)**(1/3):.5f} (dimensionless)")
print(f"K at steps 0.2, 0.4 bohr, rounded forces: {K_small:.6f},"
      f" {K_large:.6f} hartree/bohr^2")
print(f"b from these two: {b_practical:.4f} hartree/bohr^4")
print(f"best step with that b: {h_practical:.5f} bohr")
print(f"largest |fourth derivative| within best step: {b_max:.4f} au")
print(f"sextic error at best step: {sextic_error:.1e} hartree/bohr^2")
print(f"reduced mass: {mu:.2f} electron masses")
print(f"harmonic wavenumber: {omega*HARTREE_IN_CM:.1f} cm^-1")
print(f"its error from lowest bound: "
      f"{omega*HARTREE_IN_CM*lowest_bound/(2*k):.1f} cm^-1")
print(f"fundamental on same curve: {fundamental*HARTREE_IN_CM:.1f} cm^-1")
print(f"anharmonic shift: {(fundamental-omega)*HARTREE_IN_CM:.1f} cm^-1")
print(f"k, RHF/cc-pVTZ: {k_tz:.5f} hartree/bohr^2, change {k_tz-k:+.5f}")
print(f"k, CCSD/cc-pVDZ: {k_cc:.5f} hartree/bohr^2, change {k_cc-k:+.5f}")
print("tests ok")
```

Output:

```
BH, RHF/cc-pVDZ; atomic units (au) unless stated
bond length at minimum: 2.3356 bohr
k, second derivative: 0.217094 hartree/bohr^2 = 21.096 eV/A^2
a, third derivative: -0.5757 hartree/bohr^3
b, fourth derivative: 1.3606 hartree/bohr^4
b from energy differences: 1.3765 hartree/bohr^4
c, sixth derivative: 9.41 hartree/bohr^6
largest residual of force fit: 8.8e-09 hartree/bohr
force noise bound e: 5.0e-05 hartree/bohr
best step: 0.04795 bohr = 0.02537 A
lowest bound: 1.564e-03 hartree/bohr^2 = 0.1520 eV/A^2
  noise part: 1.043e-03 hartree/bohr^2
  truncation part: 5.214e-04 hartree/bohr^2
lowest bound relative to k: 0.720 percent
noise (au), best step by formula and by search (bohr):
  5.0e-06  0.02226  0.02225
  5.0e-05  0.04795  0.04792
  5.0e-03  0.22256  0.22004
rounded forces: step (bohr), K, K-k, bound (hartree/bohr^2):
  0.01199  0.216892  -2.02e-04  4.20e-03
  0.02398  0.216892  -2.02e-04  2.22e-03
  0.04795  0.217935  +8.40e-04  1.56e-03
  0.09590  0.219499  +2.40e-03  2.61e-03
  0.19180  0.225495  +8.40e-03  8.60e-03
step/best step, worst error/lowest worst error:
  0.25  2.687
  0.50  1.416
  2.00  1.670
  4.00  5.568
bound at step 0.01 A (0.01890 bohr): 2.727e-03 hartree/bohr^2
random noise, s = e: best step by sampling 0.04791 bohr
random noise: lowest rms error 9.029e-04 hartree/bohr^2
cosine test, e=1e-5, b=-1: search 0.03107, formula 0.03107 (dimensionless)
K at steps 0.2, 0.4 bohr, rounded forces: 0.226250, 0.255625 hartree/bohr^2
b from these two: 1.4688 hartree/bohr^4
best step with that b: 0.04674 bohr
largest |fourth derivative| within best step: 1.5277 au
sextic error at best step: 4.1e-07 hartree/bohr^2
reduced mass: 1680.75 electron masses
harmonic wavenumber: 2494.4 cm^-1
its error from lowest bound: 9.0 cm^-1
fundamental on same curve: 2407.3 cm^-1
anharmonic shift: -87.1 cm^-1
k, RHF/cc-pVTZ: 0.21544 hartree/bohr^2, change -0.00166
k, CCSD/cc-pVDZ: 0.19309 hartree/bohr^2, change -0.02400
tests ok
```
